# Gallium-polar GaN need not end in gallium

Turn a wurtzite GaN crystal upside down and its polarity changes sign. Put another layer of atoms on its surface and the crystal underneath keeps its orientation. These two operations fix the form any definition of polarity must take: a sign, odd under reversal of the crystal's $c$ axis relative to the surface normal and independent of what the last few atomic layers contain.

Such a sign is supplied by the bonds parallel to $c$. Let $\hat{\mathbf n}$ be the outward surface normal, and let $\mathbf r_{\rm Ga}$ and $\mathbf r_{\rm N}$ be the positions of two atoms joined by one of these bonds. Then

$$
s=\operatorname{sign}\left[(\mathbf r_{\rm N}-\mathbf r_{\rm Ga})\cdot\hat{\mathbf n}\right].
$$

The film is Ga-polar if $s=+1$, with $[0001]$ pointing outward, and N-polar if $s=-1$. The bond must be taken in the bulk of the crystal: a Ga atom placed directly above a top N atom of a Ga-polar film forms a bond parallel to $c$ that points the other way. With that choice the identity of the outermost atom does not appear. Symmetry therefore fixes what polarity means but does not choose the termination, which needs energies and growth conditions.

## Why the name misleads

The belief to be examined is that a Ga-polar surface is a surface of gallium atoms. It has a sound starting point. Along the outward normal of a Ga-polar crystal, a Ga plane is followed by a long gap, crossed by one bond per surface site, and then by a N plane. Next comes a short gap, crossed by three bonds per site, and another Ga plane. "Site" here means one $1\times1$ surface cell; there are $1.135\times10^{15}$ of them per cm$^2$.

A cut through the long gap breaks one bond per site and leaves Ga on top. A cut through the short gap breaks three and leaves N on top. If surfaces were made by cutting a rigid crystal and the number of broken bonds set the cost, Ga-polar GaN would end in Ga.

Both cuts nevertheless leave $s=+1$. The N-polar film shows the converse: cutting its long gap exposes N with one broken bond per atom, and cutting its short gap exposes Ga with three, both with $s=-1$. Each polarity is compatible with either element on top.

A grown surface is also not a rigid cut. It can gain atoms, lose them and form new bonds, so counting the bonds broken by a cut does not settle its composition.

## Polarity can be read from the bulk

X-ray diffraction can distinguish the two directions. Take the phase convention $e^{+i\mathbf q\cdot\mathbf r}$ and write the Ga scattering factor as $f_{\rm Ga}=f'+if''$, with $f''>0$ from absorption. Take $f_{\rm N}$ real. The bond parallel to $c$ has length $uc$, where $u$ is the internal coordinate of the wurtzite cell. For the $0002$ reflection $q=4\pi/c$, so the phase between Ga and N is $\phi=quc=4\pi u$. The two formula units in the cell are displaced by $c/2$ along the axis; their relative phase is $2\pi$, so they add in step. Per formula unit,

$$
F_\pm=f_{\rm Ga}+f_{\rm N}e^{\pm i\phi},
$$

where the plus sign belongs to $0002$ and the minus sign to $000\bar2$. The squared magnitude is

$$
|F_\pm|^2=|f_{\rm Ga}|^2+f_{\rm N}^2
+2f_{\rm N}\operatorname{Re}\left[(f'-if'')(\cos\phi\pm i\sin\phi)\right].
$$

The real part of the product is $f'\cos\phi\pm f''\sin\phi$. Subtracting the two intensities cancels every term except the last:

$$
I_{0002}-I_{000\bar2}=4f_{\rm N}f''\sin\phi .
$$

Without absorption, $f''=0$ and this difference vanishes. With it, the difference is odd in the crystal direction, as the symmetry argument requires. Dividing by the sum of the intensities gives the asymmetry

$$
\mathcal A=\frac{2f_{\rm N}f''\sin\phi}
{|f_{\rm Ga}|^2+f_{\rm N}^2+2f_{\rm N}f'\cos\phi}.
$$

For the rough inputs $u=0.377$, $f_{\rm Ga}=20+4i$ and $f_{\rm N}=5$, the phase is 4.74 rad, close to $3\pi/2$. The numerator is about $-40$ and the denominator about 446, so $\mathcal A=-0.090$. An $f''$ near 4 is found, for example, at photon energies just above the Ga K absorption edge; with the smaller $f''$ at Cu K$\alpha$ or Mo K$\alpha$ the asymmetry is only about $-0.01$ or $-0.02$.

A direct sum over a Ga-polar film 51.9 nm thick gives $-0.0897$ when bare and $-0.0888$ under two added layers of Ga. For an N-polar film with the same kind of covering, comparing again the reflection along the outward normal with its opposite, the result is $+0.0887$. The covering changes the magnitude by about one per cent; turning the crystal over changes the sign. This calculation assumes single scattering and neglects attenuation of the beam with depth. For a film only a few layers thick the surface contribution would not be small.

The distinction matters in a heterostructure. Let $P$ be the component along $[0001]$ of the spontaneous and strain-induced polarization in each layer. At a buried interface the bound sheet charge is

$$
\sigma=s\,(P_{\rm lower}-P_{\rm upper}),
$$

because the outward component of each polarization is $sP$. At fixed composition and strain, reversing the crystal reverses $\sigma$, while changing the atoms on the distant free surface does not. The surface can still alter the density of mobile electrons through its own charge and potential barrier.

## What electron counting permits

A simple test of plausibility for a non-metallic surface is whether its electrons can fill all bonds and all N lone pairs while leaving Ga dangling orbitals empty. In bulk GaN, Ga shares three valence electrons among four bonds and N shares five. They contribute $3/4$ and $5/4$ electron per bond, which add to two. The bare Ga-polar surface, with one dangling Ga orbital per site, therefore has $3/4$ electron per site too many.

Add a coverage $\theta$ of Ga adatoms, each bonded to three surface Ga atoms. They bring $3\theta$ electrons, and their bonds require $6\theta$. The surplus is

$$
\frac34+3\theta-6\theta=\frac34-3\theta .
$$

Nitrogen adatoms in three-fold positions bring $5\theta$ electrons. Three bonds and one lone pair require $8\theta$, so the surplus is again $3/4-3\theta$. Both structures balance at $\theta=1/4$. Electron counting thus allows either element as the adatom and does not choose between them.

A complete N layer is different. Each N atom forms one bond to Ga and keeps three dangling orbitals. The surplus is

$$
\frac34+5-2-3\times2=-\frac94
$$

electrons per site. A bare, full N layer is therefore a poor candidate, although it is geometrically possible and would still be Ga-polar.

Hydrogen can repair the deficit. On four sites, place three NH$_2$ groups and one NH$_3$ group. The four Ga orbitals supply $4\times3/4=3$ electrons, the NH$_2$ groups $3\times7=21$ and the NH$_3$ group 8, in total 32. Each NH$_2$ needs eight electrons for one Ga–N bond, two N–H bonds and one lone pair. The NH$_3$ also needs eight, for one Ga–N and three N–H bonds. The total is 32, so every surface Ga atom can be covered by a nitrogen-containing group without a surplus. This makes the structure plausible under ammonia; it does not prove that it is stable.

## How growth conditions choose

To compare structures that contain different numbers of atoms, the source of those atoms must be specified. Let $\mu_{\rm Ga}=E_{\rm Ga}+\Delta\mu$, where $E_{\rm Ga}$ is the value in liquid Ga. The surface is assumed to exchange atoms with bulk GaN, so that

$$
\mu_{\rm Ga}+\mu_{\rm N}=E_{\rm GaN}.
$$

Suppose structure $i$ has $a$ extra Ga atoms and $b$ extra N atoms per site relative to the bare surface. Its grand potential relative to that surface is

$$
\omega_i=E_i-E_{\rm bare}-a\,\mu_{\rm Ga}-b\,\mu_{\rm N}.
$$

Inserting both chemical potentials gives

$$
\omega_i=E_i-E_{\rm bare}-aE_{\rm Ga}-b(E_{\rm GaN}-E_{\rm Ga})-(a-b)\Delta\mu .
$$

The terms without $\Delta\mu$ form a constant $\varepsilon_i$, the energy of the structure when Ga is supplied by the liquid. With $x_i=a-b$,

$$
\omega_i=\varepsilon_i-x_i\Delta\mu .
$$

The lowest $\omega_i$ is preferred. For two structures with $x_j>x_i$, the difference $\omega_j-\omega_i$ falls as $\Delta\mu$ rises. A richer Ga supply can thus only favour the structure with more excess Ga. Setting the two values equal gives the boundary

$$
\Delta\mu_{ij}=\frac{\varepsilon_i-\varepsilon_j}{x_i-x_j}.
$$

The example compares four structures. Their energies are rough model inputs, not results of an electronic-structure calculation.

| Structure | $\varepsilon$ (eV/site) | $x$ |
|---|---:|---:|
| Bare Ga plane | 0 | 0 |
| 1/4 layer of N adatoms | −0.20 | −1/4 |
| 1/4 layer of Ga adatoms | −0.60 | +1/4 |
| Ga bilayer | −1.00 | +7/3 |

The bilayer has one Ga atom per site in its lower layer and four atoms per three sites in its denser upper layer, hence $x=1+4/3$. It is treated as metallic, so the counting rule does not apply to it.

The boundary between N and Ga adatoms is at $(-0.20+0.60)/(-1/4-1/4)=-0.80$ eV. That between Ga adatoms and the bilayer is at $(-0.60+1.00)/(1/4-7/3)=-0.19$ eV. Between $-1.20$ and 0 eV the order is therefore N adatoms, Ga adatoms, bilayer. The bare Ga plane is nowhere preferred: in this whole range the Ga-adatom structure has $\omega\leq-0.30$ eV per site.

## From chemical potential to pressure and temperature

For an ideal vapour at fixed temperature, $d\mu=kT\,d\ln p$. Vapour at the equilibrium pressure $p_{\rm eq}$ has the same chemical potential as the liquid, so

$$
\Delta\mu=kT\ln\frac{p}{p_{\rm eq}(T)}.
$$

Here $p$ is an effective Ga pressure: the pressure whose impinging flux would balance desorption from the surface. If the vaporization enthalpy $L$ is constant and the liquid's volume is negligible, the Clapeyron equation is $d\ln p_{\rm eq}/dT=L/(kT^2)$. Integrating from $T_0$, where $p_{\rm eq}=p_0$, gives

$$
\ln\frac{p_{\rm eq}}{p_0}=-\frac Lk\left(\frac1T-\frac1{T_0}\right),
$$

and hence

$$
\Delta\mu=kT\ln\frac p{p_0}+L\left(1-\frac T{T_0}\right).
$$

At fixed $p<p_0$ both contributions to the temperature derivative, $k\ln(p/p_0)$ and $-L/T_0$, are negative. Heating therefore lowers $\Delta\mu$, and any change of preferred structure is to one with less excess Ga.

Take $T_0=1000$ K, $p_0=5.0\times10^{-6}$ Torr and $L=2.80$ eV, again as rough inputs. At 1000 K, $kT=0.0862$ eV. Holding the crystal and temperature fixed and changing the effective Ga pressure gives:

| $p$ (Torr) | $\Delta\mu$ (eV) | Lowest structure | $\omega$ (eV/site) |
|---:|---:|---|---:|
| $2.5\times10^{-6}$ | −0.060 | Ga bilayer | −0.861 |
| $1.0\times10^{-8}$ | −0.536 | Ga adatoms | −0.466 |
| $1.0\times10^{-10}$ | −0.932 | N adatoms | −0.433 |

The first row follows from $0.0862\ln(0.5)=-0.060$ eV and $-1.00+(7/3)(0.060)=-0.86$ eV per site. In the last row the outermost atoms are nitrogen on a crystal that is still Ga-polar. They cover a quarter of the sites, so a surface-sensitive measurement would also see the Ga plane beneath.

The temperature of a boundary $\Delta\mu^*$ at fixed pressure follows by collecting the terms in $T$:

$$
T^*=\frac{L-\Delta\mu^*}{L/T_0-k\ln(p/p_0)}.
$$

At $p=2.5\times10^{-6}$ Torr, liquid Ga becomes stable below 979 K, where $\Delta\mu=0$. The bilayer gives way to Ga adatoms above 1046 K. In this model the bilayer can exist without droplets over a window of 67 K. The formal transition to N adatoms at 1259 K is an extrapolation that ignores decomposition of GaN.

Kinetic theory turns the pressure into a flux. The vapour density is $p/kT$ and the normal speed towards the surface, averaged over all atoms with receding ones counted as zero, is $\sqrt{kT/(2\pi m)}$, with $m$ the mass of a Ga atom, so the flux is $p/\sqrt{2\pi mkT}$. At 1000 K and $2.5\times10^{-6}$ Torr it equals 0.29 monolayer per second, one monolayer being one atom per site. In steady Ga-rich growth, without droplets accumulating, this is the supplied Ga flux minus the flux built into the crystal.

The termination can also change after growth. If the Ga and N supplies stop at 1000 K, going from the bilayer to a quarter layer of Ga adatoms removes $7/3-1/4=2.08$ monolayers. At the coexistence pressure of $5.4\times10^{-7}$ Torr the desorption flux is 0.063 monolayer per second, which gives 33 s. This assumes that both structures coexist throughout, that every arriving Ga atom would stick, and that GaN does not decompose. The time depends exponentially on the boundary: shifts of $\pm0.048$ eV and $\pm0.12$ eV, the sizes estimated below, give 19 to 58 s and about 8 to 130 s. Within seconds to minutes the surface loses two layers of Ga while the polarity stays as it was.

## Where the numbers can fail

The surface energies are the weakest inputs. An error of 0.10 eV per site in the difference between two structures moves the boundary between N and Ga adatoms by 0.20 eV, a factor of ten in pressure. That is enough to reverse the choice in the last row of the pressure table, where the two adatom structures differ by 0.07 eV per site. The other two choices survive such an error. The bilayer boundary moves by 0.048 eV, a factor of 1.75 in pressure or about 17 K in temperature.

Thermal motion also matters. Non-interacting adatoms, with one allowed position per site, gain at most 0.048 eV per site from disorder at quarter coverage. This raises the bilayer boundary by at most 0.023 eV. If vibrational frequencies differed from those of the liquid by a factor of 1.5, the classical free energy would change by $3kT\ln1.5=0.105$ eV per atom. Applied to all $7/3$ atoms of the bilayer alone, that would shift its boundary by about 0.12 eV. A shift of that size in either direction would make the window about 26 K or 108 K wide. The 67 K window is therefore an illustration of scale, not a process specification.

The nitrogen source sets a stricter condition. With a formation energy of $-1.20$ eV per formula unit, another rough input, $\Delta\mu=-1.20$ eV is the nitrogen-rich limit for N$_2$ at 0 K. At 1000 K and 760 Torr, the chemical potential of N in N$_2$ gas lies 1.03 eV below its 0 K value, and the limit becomes $-1.20+1.03=-0.17$ eV. Equilibrium with that gas would leave only the bilayer in this model, though by a margin smaller than the uncertainties: a formation energy of $-1.6$ eV would put the limit at $-0.57$ eV and admit the Ga adatoms as well. At $10^{-5}$ Torr the limit is $+0.61$ eV: liquid Ga and N$_2$ are then more stable than GaN, which survives because its decomposition is slow. These limits keep the 0 K formation energy and omit thermal contributions from the condensed phases. A rough estimate, with a Debye temperature of 550 to 700 K for GaN and standard data for liquid Ga, raises all three limits by 0.06 to 0.16 eV.

With the model energies, at 1000 K and pressures up to 760 Torr, the N-adatom surface therefore requires nitrogen more reactive than equilibrated N$_2$, such as that supplied by a plasma or by ammonia that has not reached equilibrium with N$_2$ and H$_2$. The margin can be thin: with a formation energy of $-1.6$ eV and a 0.10 eV error favouring N adatoms, the boundary at $-0.60$ eV lies only 0.03 eV beyond the limit at $-0.57$ eV. The effective Ga pressure of this surface cannot be found from the simple excess-flux balance used for Ga-rich growth.

For molecular-beam epitaxy of Ga-polar GaN, a temperature near 1000 K and an excess Ga flux of a few tenths of a monolayer per second are realistic rough values. The main assumption that real growth breaks is equilibrium between the surface, bulk GaN and a single Ga reservoir. Under nitrogen-rich conditions the Ga and nitrogen supplies need not correspond to one common $\Delta\mu$, and the pressure table may then fail to predict the termination. In ammonia-based vapour deposition hydrogen adds further structures, so the boundaries above should not be used there.

These uncertainties affect which termination appears under given conditions, not the meaning of polarity. "Ga-polar" states which way the crystal points; naming the outermost atoms also requires the temperature, the supplied species and their fluxes, and the history of the surface. The inputs and remaining values are listed in the numerical output.

## Calculated quantities

```
Lattice inputs: a=0.319 nm, c=0.519 nm, u=0.377
Surface site density: 1.135e+15 cm^-2
Ga-polar, upper cut: top Ga, dangling/atom 1, polarity +1
Ga-polar, lower cut: top N, dangling/atom 3, polarity +1
N-polar, upper cut: top N, dangling/atom 1, polarity -1
N-polar, lower cut: top Ga, dangling/atom 3, polarity -1
Electron surplus, bare: +0.75 per site
Electron surplus, 1/4 Ga adatoms: +0.00 per site
Electron surplus, 1/4 N adatoms: +0.00 per site
Electron surplus, full N layer: -2.25 per site
Electron surplus, 3 NH2 + 1 NH3: +0.00 per site
Scattering inputs: f_Ga=(20+4j), f_N=5.0 electrons
Diffraction film thickness: 51.9 nm
0002 asymmetry, bare Ga-polar: -0.0897
0002 asymmetry, Ga-polar + bilayer: -0.0888
0002 asymmetry, N-polar + bilayer: +0.0887
Input bare: epsilon=+0.00 eV/site, x=+0.0000
Input N adatoms: epsilon=-0.20 eV/site, x=-0.2500
Input Ga adatoms: epsilon=-0.60 eV/site, x=+0.2500
Input Ga bilayer: epsilon=-1.00 eV/site, x=+2.3333
Bilayer top-layer mean spacing: 0.276 nm
GaN formation energy input: -1.20 eV per formula unit
N-adatom/Ga-adatom boundary: -0.800 eV
Ga-adatom/bilayer boundary: -0.192 eV
Reference temperature: 1000 K; kT=0.08617 eV
Liquid-Ga pressure input: 5.00e-06 Torr; L=2.80 eV
N-adatom/Ga-adatom boundary pressure: 4.65e-10 Torr
Ga-adatom/bilayer boundary pressure: 5.39e-07 Torr
At 2.5e-06 Torr: delta_mu=-0.060 eV, Ga bilayer
  omega bare,N,Ga,bilayer (eV/site): 0.000, -0.215, -0.585, -0.861
At 1.0e-08 Torr: delta_mu=-0.536 eV, Ga adatoms
  omega bare,N,Ga,bilayer (eV/site): 0.000, -0.334, -0.466, 0.250
At 1.0e-10 Torr: delta_mu=-0.932 eV, N adatoms
  omega bare,N,Ga,bilayer (eV/site): 0.000, -0.433, -0.367, 1.176
Excess Ga flux at 2.5e-06 Torr: 0.293 ML/s
Droplet limit at this pressure: 979.1 K
Bilayer-to-Ga-adatom temperature: 1046.3 K
Ga-to-N-adatom temperature (extrapolated): 1258.9 K
Bilayer desorption flux at 1000 K: 0.0632 ML/s
Ga lost: 2.083 ML; desorption time: 33.0 s
Assumed surface-energy error: 0.10 eV/site
Resulting N/Ga-adatom boundary shift: 0.200 eV
  pressure factor: 10.2
Resulting adatom/bilayer boundary shift: 0.048 eV
  pressure factor: 1.75
Adatom configurational free-energy bound: 0.048 eV/site
  bilayer boundary shift bound: 0.023 eV
Vibrational size, frequency ratio 1.5: 0.105 eV/adatom
Thermal width, N/Ga, 4-site patch: 0.043 eV
Thermal width, Ga/bilayer, 12-site patch: 0.0034 eV
N2 at 7.6e+02 Torr: delta_mu_N=-1.03 eV, Ga limit=-0.17 eV
N2 at 1.0e-05 Torr: delta_mu_N=-1.81 eV, Ga limit=+0.61 eV
```
